# Electronegativity equalisation for an adatom on a metal

## 1. Premises and conventions

The charge of an adatom on a metal surface is obtained here by minimising an energy that contains the ionisation of the atom, the uptake of its electrons by the metal and the electrostatic attraction between the two. The elementary charge $e$ is positive. The adatom carries the charge $qe$, so $q>0$ means that it has given electrons to the metal and $q<0$ that it has taken electrons from it. All electronegativities and hardnesses are energies. The premises are these.

1. The free atom has the first ionisation energy $I$ and the electron affinity $A$, with $I>A$. The affinity is the energy released when the neutral atom takes up one electron. Between the charges $-1$ and $1$ the energy of the atom is the parabola through its values at $q=-1,0,1$. The charge is therefore restricted to $-1\le q\le 1$.
2. The metal fills the half-space $z<0$ and is a perfect conductor at fixed potential. Its work function is $W$, measured from the vacuum level outside the face that carries the adatom. Adding an electron to the metal releases $W$, and removing one costs $W$.
3. The adatom is a point charge at the height $d>0$ above the plane $z=0$, which is the image plane. The height does not depend on $q$.
4. Electrons pass freely between adatom and metal until the energy is at its minimum. The energy contains no covalent term, and the parameters $I$ and $A$ keep their free-atom values.

The zero of energy is the neutral atom far outside the face, together with the neutral metal.

## 2. Energy of the free atom

The parabola of premise 1 vanishes at $q=0$, so it has the form

$$E_{\rm a}(q)=\chi q+\eta q^2 .$$

Removing one electron costs $I$, which requires $E_{\rm a}(1)=I$. Adding one electron releases $A$, which requires $E_{\rm a}(-1)=-A$. Hence

$$\chi+\eta=I,\qquad -\chi+\eta=-A .$$

Half the difference and half the sum of these equations give

$$\chi=\frac{I+A}{2},\qquad \eta=\frac{I-A}{2}. \tag{1}$$

Here $\chi$ is the Mulliken electronegativity. The hardness $\eta$ is defined as the coefficient of $q^2$, without a further factor of one half. Since $I>A$, it is positive.

The derivative

$$\frac{dE_{\rm a}}{dq}=\chi+2\eta q \tag{2}$$

is the electronegativity of the atom at the charge $q$. It rises with $q$: the more electrons the atom has lost, the more energy the next fraction of an electron costs.

## 3. Energy of the metal

By premise 2 the ionisation energy and the electron affinity of the metal both equal $W$. Applied to the metal, equation (1) gives

$$\chi_{\rm m}=\frac{W+W}{2}=W,\qquad \eta_{\rm m}=\frac{W-W}{2}=0 .$$

The metal thus has the electronegativity $W$ and zero hardness. When the adatom has the charge $qe$, the metal has received $q$ electrons and its charge number is $-q$. Its energy is

$$E_{\rm m}(q)=W(-q)+0\cdot(-q)^2=-Wq . \tag{3}$$

## 4. Attraction between the adatom and the metal

### Induced charge

Let $Q=qe$, and let $\rho$ be the distance from the surface normal through the adatom. Take the potential of the metal as zero. For $z>0$ the potential is

$$\phi(\rho,z)=\frac{Q}{4\pi\varepsilon_0}\left[\frac{1}{\sqrt{\rho^2+(z-d)^2}}-\frac{1}{\sqrt{\rho^2+(z+d)^2}}\right]. \tag{4}$$

The two terms cancel at $z=0$, and both vanish at infinity. The first term has its source at the adatom. The second has its source at $z=-d$, outside the region $z>0$, and so obeys Laplace's equation there. The uniqueness theorem for the potential with given boundary values then identifies (4) as the solution.

The surface charge density of a conductor is $-\varepsilon_0\,\partial\phi/\partial z$ at its surface. At $z=0$ each term in the bracket of (4) contributes $d/(\rho^2+d^2)^{3/2}$ to the derivative. The density is therefore

$$\sigma(\rho)=-\frac{Qd}{2\pi(\rho^2+d^2)^{3/2}} . \tag{5}$$

Its integral over the plane is

$$\int_0^\infty \sigma\,2\pi\rho\,d\rho=-Qd\left[-\frac{1}{\sqrt{\rho^2+d^2}}\right]_0^\infty=-Q .$$

The induced charge equals the charge of the $q$ electrons that the metal has received, so adatom and metal together are neutral.

### Force and energy

A surface element at the distance $\rho$ acts on the adatom with a force whose normal component contains the factor $d/(\rho^2+d^2)^{3/2}$. The lateral components cancel by rotational symmetry. Summing over the surface gives

$$F(d)=\frac{Q}{4\pi\varepsilon_0}\int_0^\infty\frac{\sigma(\rho)\,d}{(\rho^2+d^2)^{3/2}}\,2\pi\rho\,d\rho
=-\frac{Q^2d^2}{4\pi\varepsilon_0}\int_0^\infty\frac{\rho\,d\rho}{(\rho^2+d^2)^3}.$$

The last integral is $1/(4d^4)$, so that

$$F(d)=-\frac{Q^2}{16\pi\varepsilon_0d^2}. \tag{6}$$

The negative sign means attraction towards the metal. To bring the charge slowly from infinity to $d$, an external agent applies the force $-F$. The charge that flows into the metal during this motion arrives at zero potential and requires no electrostatic work. The interaction energy is therefore

$$E_{\rm im}=-\int_\infty^d F(z)\,dz=\int_\infty^d\frac{Q^2}{16\pi\varepsilon_0z^2}\,dz=-\frac{q^2e^2}{16\pi\varepsilon_0d}. \tag{7}$$

## 5. Total energy

The charged adatom is formed from the reference state in three steps. First, the atom far outside the face is brought to the charge $qe$, which costs $E_{\rm a}(q)$. Second, the released electrons are put into the metal, which contributes $E_{\rm m}(q)$. For $q<0$ the electrons move in the opposite direction, and the same expressions hold. Third, the ion is moved to the height $d$ at fixed charge, which contributes $E_{\rm im}$. The sum is

$$E(q)=(\chi-W)q+\eta q^2-\frac{q^2e^2}{16\pi\varepsilon_0d}. \tag{8}$$

With the abbreviations

$$K=\frac{e^2}{8\pi\varepsilon_0d},\qquad D=2\eta-K, \tag{9}$$

the energy becomes

$$E(q)=(\chi-W)q+\tfrac12Dq^2 . \tag{10}$$

The image attraction is quadratic in the charge, as is the hardness term, but it has the opposite sign. It lowers the curvature of the energy from $2\eta$ to $D$.

## 6. The equalised charge

Differentiating (10) gives

$$\frac{dE}{dq}=\chi-W+Dq,\qquad \frac{d^2E}{dq^2}=D .$$

For $D>0$ the energy is strictly convex, and its stationary point is its minimum on the unrestricted axis. Setting the first derivative to zero yields

$$q^*=\frac{W-\chi}{2\eta-\dfrac{e^2}{8\pi\varepsilon_0d}} . \tag{11}$$

If $|q^*|\le1$, this is the charge of the adatom. The stationarity condition can also be written as

$$\chi+2\eta q^*-\frac{q^*e^2}{8\pi\varepsilon_0d}=W . \tag{12}$$

The left side is the electronegativity (2) of the atom, corrected by the derivative of the image energy. The right side is the electronegativity of the metal. Electrons flow until the two are equal. Because the metal has zero hardness, its side does not move, and the whole adjustment takes place on the adatom.

The sign of $q^*$ is that of $W-\chi$. An atom less electronegative than the metal becomes positive, and a more electronegative one becomes negative. Inserting (11) into (10) gives the energy gained by the transfer,

$$E(q^*)=-\frac{(W-\chi)^2}{D}+\frac{(W-\chi)^2}{2D}=-\frac{(W-\chi)^2}{2D}. \tag{13}$$

## 7. The limits of one elementary charge

Premise 1 admits charges from $-1$ to $1$. The minimum of (10) on this interval, called $q_0$, follows from the curvature.

**Positive curvature, $D>0$.** A convex parabola falls up to $q^*$ and rises beyond it. If $q^*$ lies in the interval, then $q_0=q^*$. If $q^*>1$, the energy falls throughout the interval and $q_0=1$. If $q^*<-1$, it rises throughout and $q_0=-1$.

**Zero or negative curvature, $D\le0$.** The energy is linear or concave, so its least value on the interval is attained at an end. The end values are

$$E(1)=I-W-\tfrac12K,\qquad E(-1)=W-A-\tfrac12K, \tag{14}$$

and their difference is

$$E(1)-E(-1)=I+A-2W=2(\chi-W).$$

For $W>\chi$ the minimum is at $q_0=1$, and for $W<\chi$ it is at $q_0=-1$. For $D<0$, equation (11) describes a maximum and must not be used for the charge.

For an atom with $W>\chi$ these cases combine into a condition on the height. The stationary point is an admitted minimum if $D>0$ and $W-\chi\le D$. The second condition implies the first, and it reads

$$\frac{e^2}{8\pi\varepsilon_0d}\le2\eta-(W-\chi).$$

If $W-\chi<2\eta$, the right side is positive and the condition becomes

$$d\ge d_1,\qquad d_1=\frac{e^2}{8\pi\varepsilon_0\,[\,2\eta-(W-\chi)\,]} . \tag{15}$$

The charge is then

$$q_0=\begin{cases}\dfrac{W-\chi}{2\eta-e^2/(8\pi\varepsilon_0d)}, & d\ge d_1,\\[2ex] 1, & d<d_1.\end{cases} \tag{16}$$

The second line covers both $q^*>1$ and $D\le0$. If $W-\chi\ge2\eta$, no finite height satisfies the condition, and $q_0=1$ at every height.

## 8. The initial dipole and the work function

### Dipole of one adatom

The induced charge $-q_0e$ lies in the plane $z=0$ and is distributed symmetrically about the normal. It contributes nothing to the normal dipole moment about this plane, and its lateral moment vanishes. The adatom contributes its charge times its height. The dipole moment is

$$p_0=q_0ed, \tag{17}$$

directed out of the metal for $q_0>0$. Since the total charge is zero, the moment does not depend on the choice of origin. The factor is $d$ and not $2d$, because the real negative charge lies at the surface; the image point at $z=-d$ serves to represent its field outside the metal.

### Why this is the initial value

Let identical adatoms form a periodic lattice with $n$ adatoms per area, each with the charge $qe$. An adatom at the lateral distance $R$ and its image produce at another adatom a potential proportional to

$$\frac1R-\frac1{\sqrt{R^2+4d^2}}\le\frac{2d^2}{R^3}.$$

The bound follows from $(1+x)^{-1/2}\ge1-x/2$ with $x=4d^2/R^2$. Half the charge times the potential, summed over the neighbours, adds to the energy per adatom the term

$$u(n)\,q^2,\qquad u(n)=\frac{e^2}{8\pi\varepsilon_0}\sum_{j}\left[\frac1{R_j}-\frac1{\sqrt{R_j^2+4d^2}}\right].$$

For a lattice of fixed shape the distances scale as $n^{-1/2}$. The sum of $R_j^{-3}$ over a two-dimensional lattice converges and scales as $n^{3/2}$. Therefore $u(n)\to0$ as $n\to0$. The curvature $D+2u$ tends to $D$, and for $W\ne\chi$ the minimising charge $q(n)$ tends to $q_0$. Equation (17) is thus the dipole moment in the limit of vanishing coverage.

### Initial slope of the work function

The average over a lattice cell of a potential summed over all adatoms equals $n$ times the integral of the potential of one adatom over the whole plane. For $z>d$, equation (4) gives

$$\int_0^\infty\phi\,2\pi\rho\,d\rho=\frac{Q}{2\varepsilon_0}\left[\sqrt{\rho^2+(z-d)^2}-\sqrt{\rho^2+(z+d)^2}\right]_0^\infty .$$

The bracket vanishes at the upper limit and equals $(z-d)-(z+d)=-2d$ at the lower one. The integral is $Qd/\varepsilon_0$, independent of $z$. The laterally varying parts of a periodic potential decay with height, so the potential far above the layer is $nqed/\varepsilon_0$. An electron there has its energy changed by $-e$ times this potential, while the metal stays at zero potential. The work function changes by

$$\Delta W(n)=-\frac{e^2d\,n\,q(n)}{\varepsilon_0}.$$

Dividing by $n$ and letting $n\to0$ gives the initial slope

$$\left.\frac{d\,\Delta W}{dn}\right|_{n\to0}=-\frac{e\,p_0}{\varepsilon_0}. \tag{18}$$

A positive adatom lowers the work function, and a negative one raises it.

## 9. Illustration: a model of caesium on W(110)

All four parameters of this model are assumed: an ionisation energy $I$ of 4.0 eV and an electron affinity $A$ of 0.5 eV for the caesium atom, a work function $W$ of 5.0 eV for the tungsten face, and a height $d$ of 0.30 nm above the image plane. The results below belong to this model.

Equation (1) gives $\chi$ = 2.25 eV and $\eta$ = 1.75 eV. The atom is less electronegative than the metal, so electrons pass to the metal. The terms of the energy balance are as follows.

| Quantity | Value |
|---|---|
| Driving difference $W-\chi$ | 2.75 eV |
| Bare curvature $2\eta$ | 3.50 eV |
| Image term $K=e^2/(8\pi\varepsilon_0d)$ | 2.40 eV |
| Remaining curvature $D=2\eta-K$ | 1.10 eV |
| Stationary charge number $q^*$ from (11) | 2.50 |

The curvature is positive, but the stationary charge number exceeds 1. By section 7 the energy falls throughout the admitted interval, and the adatom carries $q_0=1$. The same conclusion follows from (15): the limiting height $d_1$ is 0.960 nm, and the assumed height is smaller.

At $q=1$ the left side of (12) has risen to 3.35 eV, which is still below $W$. The electronegativities are not equalised, because the transfer ends at the limit of one electron. The energy of the charged adatom relative to the reference state follows from (14) as

$E(1)=I-W-K/2$ = −2.20 eV.

With $q_0=1$, equation (17) gives the initial dipole moment $p_0=ed$ = 14.4 D, directed out of the metal. Equation (18) then gives an initial slope of the work function of −5.43 eV nm², so that the first adatoms lower the work function of the model surface.